# Donor 1s states on the two sites of 3C-SiC: a program that tests the result

```python
"""
Result under test: the 1s donor manifold built from the three X valleys of
3C-SiC is A1+E for a donor on the carbon site and T2 on the silicon site.
The lowest conduction Bloch function at X is obtained from a self-consistent
LDA plane-wave calculation with GTH pseudopotentials; nothing about its
symmetry is assumed.

Symbols: a_lat lattice constant; tau silicon position (carbon at 0);
psi_j Bloch function of valley j (mean |psi|^2 = 1); F_j donor envelope;
m_long, m_trans effective masses; eps relative permittivity;
W central-cell matrix, d its diagonal, w its off-diagonal element.
Internal units are Hartree atomic units; printed units are stated.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import minimize
from pyscf.dft import libxc
from pyscf.pbc import gto

NM = sc.physical_constants["Bohr radius"][0] * 1e9       # nm per bohr
EV = sc.physical_constants["Hartree energy in eV"][0]    # eV per hartree
MEV = 1000 * EV

# Rough typical inputs for 3C-SiC
a_nm, eps = 0.436, 10.0
a_lat = a_nm / NM
A = a_lat / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
B = 2 * np.pi * np.linalg.inv(A)
vol = abs(np.linalg.det(A))
unit_k = 2 * np.pi / a_lat
tau = a_lat / 4 * np.ones(3)
sites = {"C": np.zeros(3), "Si": tau}

cell = gto.Cell()
cell.a = A
cell.unit = "Bohr"
cell.atom = [["C", (0, 0, 0)], ["Si", tuple(tau)]]
cell.basis = "gth-szv"
cell.pseudo = "gth-pade"
cell.verbose = 0
cell.build()
pseudo = {s: cell._pseudo[s] for s in sites}

# The 24 operations of Td: signed permutations that leave x*y*z unchanged
ops = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            g = np.zeros((3, 3))
            g[range(3), perm] = signs
            ops.append(g)
assert len(ops) == 24

# Real-space grid, its reciprocal vectors and its symmetry maps
n = 24
idx = np.array(list(itertools.product(range(n), repeat=3)))
grid_maps = []
for g in ops:
    M = np.rint(np.linalg.inv(A) @ g @ A).astype(int)
    j = (idx @ M.T) % n
    grid_maps.append((j[:, 0] * n + j[:, 1]) * n + j[:, 2])
freq = np.rint(np.fft.fftfreq(n) * n).astype(int)
G_grid = freq[idx] @ B
G2 = np.sum(G_grid**2, axis=1)
G2_safe = np.where(G2 > 1e-9, G2, 1.0)

v_ion = np.zeros(n**3, complex)
rho_start = np.zeros(n**3, complex)
for sym, pos in sites.items():
    p = pseudo[sym]
    charge, r_loc, coef = sum(p[0]), p[1], p[3]
    assert len(coef) <= 2
    x = G2 * r_loc**2
    poly = coef[0] + (coef[1] * (3 - x) if len(coef) > 1 else 0)
    v = np.exp(-x / 2) * (-4 * np.pi * charge / G2_safe
                          + (2 * np.pi)**1.5 * r_loc**3 * poly)
    phase = np.exp(-1j * G_grid @ pos)
    v_ion += np.where(G2 > 1e-9, v, 0) * phase / vol
    rho_start += charge * np.exp(-G2 / 2) * phase / vol


def nonlocal_part(q):
    """Separable GTH projectors in the plane waves of wavevectors q."""
    q2 = np.sum(q**2, axis=1)
    V = np.zeros((len(q), len(q)), complex)
    for sym, pos in sites.items():
        phase = np.exp(-1j * q @ pos)
        for l, channel in enumerate(pseudo[sym][5:]):
            r, nproj, h = channel[:3]
            if nproj == 0:
                continue
            assert l <= 1 and nproj <= 2 - l
            x = q2 * r * r
            gauss = np.exp(-x / 2) * np.pi**1.25 * r**(l + 1.5) / np.sqrt(vol)
            if l == 0:
                radial = [4 * np.sqrt(2) * gauss,
                          8 * np.sqrt(2 / 15) * (3 - x) * gauss]
                angular = [np.full(len(q), 1 / np.sqrt(4 * np.pi))]
            else:
                radial = [8 / np.sqrt(3) * gauss]
                angular = list(np.sqrt(3 / (4 * np.pi)) * q.T)
            for ang in angular:
                beta = np.array(radial[:nproj]) * ang * phase
                V += beta.T @ np.array(h, float) @ beta.conj()
    return V


m_all = np.array(list(itertools.product(range(-9, 10), repeat=3)))


def plane_waves(k, ecut):
    q = k + m_all @ B
    return m_all[np.sum(q**2, axis=1) / 2 < ecut]


def fixed_part(m, k):
    q = k + m @ B
    H = nonlocal_part(q)
    H[np.diag_indices(len(m))] += np.sum(q**2, axis=1) / 2
    return H


def difference_index(m):
    diff = (m[:, None, :] - m[None, :, :]) % n
    return (diff[..., 0] * n + diff[..., 1]) * n + diff[..., 2]


def self_consistent_potential(ecut):
    data = []
    for frac, weight in [((0, 0, 0), 1 / 8), ((0, 0, 1), 3 / 8),
                         ((.5, .5, .5), 4 / 8)]:
        k = unit_k * np.array(frac, float)
        m = plane_waves(k, ecut)
        data.append((m, fixed_part(m, k), difference_index(m), weight))
    rho = np.fft.ifftn(rho_start.reshape(n, n, n)).real.ravel() * n**3
    rho = np.maximum(rho, 1e-8)
    for cycle in range(40):
        rho_G = np.fft.fftn(rho.reshape(n, n, n)).ravel() / n**3
        vxc = libxc.eval_xc("lda,vwn", rho, spin=0, deriv=1)[1][0]
        vxc = np.asarray(vxc).reshape(n, n, n)
        v_G = v_ion + np.fft.fftn(vxc).ravel() / n**3
        v_G += np.where(G2 > 1e-9, 4 * np.pi * rho_G / G2_safe, 0)
        new = np.zeros(n**3)
        for m, H0, d_idx, weight in data:
            c = eigh(H0 + v_G[d_idx], subset_by_index=[0, 3])[1]
            for band in range(4):
                box = np.zeros((n, n, n), complex)
                box[tuple((m % n).T)] = c[:, band]
                u = np.fft.ifftn(box).ravel() * n**3
                new += 2 * weight * np.abs(u)**2 / vol
        new = np.mean([new[gm] for gm in grid_maps], axis=0)
        change = np.mean(np.abs(new - rho)) * vol / 8
        rho = np.maximum(rho + 0.7 * (new - rho), 1e-10)
        if change < 1e-6:
            break
    assert change < 1e-5, change
    return v_G


def solve(k, v_G, ecut, m=None):
    if m is None:
        m = plane_waves(k, ecut)
    H = fixed_part(m, k) + v_G[difference_index(m)]
    e, c = eigh(H, subset_by_index=[0, 5])
    return e, c, m


def bloch(points, k, m, c):
    return np.exp(1j * points @ (k + m @ B).T) @ c


rng = np.random.default_rng(4)
points = rng.uniform(-4, 4, (60, 3))
X = unit_k * np.eye(3)
C2x = np.diag([1., -1., -1.])
print("3C-SiC, rough inputs: a = %.3f nm, eps = %.1f" % (a_nm, eps))

# Symmetry of the lowest conduction state at two cutoffs
for ecut in (12.0, 18.0):
    v_G = self_consistent_potential(ecut)
    e, c, m = solve(X[2], v_G, ecut)
    f0 = bloch(points, X[2], m, c[:, 4])
    f1 = bloch(points @ C2x, X[2], m, c[:, 4])
    sign = (np.vdot(f0, f1) / np.vdot(f0, f0)).real
    assert abs(sign - 1) < 1e-3, sign
    print("cutoff %.0f Ha: C2' character about C %+.4f, X gap %.2f eV"
          % (ecut, sign, (e[5] - e[4]) * EV))
print("(X gap above = second minus first conduction band at X)")

valleys = [solve(k, v_G, ecut) for k in X]
e_X = valleys[2][0]
assert np.ptp([v[0][4] for v in valleys]) < 1e-6
e_Gamma = solve(np.zeros(3), v_G, ecut)[0]
e_L = solve(unit_k * np.full(3, .5), v_G, ecut)[0]
print("LDA conduction energy above X (coarse k mesh): Gamma %.2f eV, L %.2f eV"
      % ((e_Gamma[4] - e_X[4]) * EV, (e_L[4] - e_X[4]) * EV))
assert min(e_Gamma[4], e_L[4]) > e_X[4]
print("LDA gap (coarse k mesh), Gamma valence top to X: %.2f eV"
      % ((e_X[4] - e_Gamma[3]) * EV))
for t in (0.8, 0.9):
    e_t = solve(t * X[2], v_G, ecut)[0][4]
    assert e_t > e_X[4]
    print("at %.1f of Gamma-X: %.0f meV above X" % (t, (e_t - e_X[4]) * MEV))

# Effective masses from finite differences with a fixed plane-wave set
step = 0.03 * unit_k
mass = []
for direction in (np.array([0., 0., 1.]), np.array([1., 0., 0.])):
    e_pm = [solve(X[2] + s * step * direction, v_G, ecut, valleys[2][2])[0][4]
            for s in (1, -1)]
    mass.append(step**2 / (sum(e_pm) - 2 * e_X[4]))
m_long, m_trans = mass
assert m_long > m_trans > 0
print("masses from bands: m_long %.3f, m_trans %.3f m_e" % (m_long, m_trans))


# Variational anisotropic 1s envelope
def energy(log_radii):
    a_t, a_l = np.exp(log_radii)
    s = np.sqrt(1 - (a_l / a_t)**2 + 0j)
    inverse_r = (np.arcsin(s) / s).real / a_t
    kinetic = 1 / (3 * m_trans * a_t**2) + 1 / (6 * m_long * a_l**2)
    return kinetic - inverse_r / eps


start = np.log([eps / m_trans, 0.6 * eps / m_trans])
fit = minimize(energy, start, method="Nelder-Mead",
               options={"xatol": 1e-8, "fatol": 1e-13})
a_t, a_l = np.exp(fit.x)
binding = -fit.fun
F0_sq = 1 / (np.pi * a_t**2 * a_l)


def envelope_rz(rho, z):
    return np.sqrt(F0_sq) * np.exp(-np.sqrt((rho / a_t)**2 + (z / a_l)**2))


xr, wr = np.polynomial.legendre.leggauss(300)
xu, wu = np.polynomial.legendre.leggauss(60)
R = 16 * a_t
r, u = np.meshgrid((xr + 1) * R / 2, (xu + 1) / 2, indexing="ij")
dv = 4 * np.pi * r**2 * np.outer(wr * R / 2, wu / 2)
rho_c, z_c, h = r * np.sqrt(1 - u**2), r * u, 1e-4 * a_l
F = envelope_rz(rho_c, z_c)
F_rho = (envelope_rz(rho_c + h, z_c) - envelope_rz(rho_c - h, z_c)) / (2 * h)
F_z = (envelope_rz(rho_c, z_c + h) - envelope_rz(rho_c, z_c - h)) / (2 * h)
direct = np.sum(dv * (F_rho**2 / (2 * m_trans) + F_z**2 / (2 * m_long)
                      - F**2 / (eps * r)))
assert abs(np.sum(dv * F**2) - 1) < 1e-4
assert abs(direct / fit.fun - 1) < 1e-3
print("envelope radii: a_trans %.3f nm, a_long %.3f nm" % (a_t*NM, a_l*NM))
print("variational binding %.2f meV; by quadrature %.2f meV"
      % (binding * MEV, -direct * MEV))


def donor_functions(d, site, band):
    """Columns F_j(d) psi_j(site+d) for displacements d from the donor."""
    columns = []
    for j in range(3):
        _, c, m = valleys[j]
        z = d[:, j]
        rho = np.sqrt(np.maximum(np.sum(d**2, axis=1) - z**2, 0))
        columns.append(envelope_rz(rho, z)
                       * bloch(site + d, X[j], m, c[:, band]))
    return np.array(columns).T


def td_characters(g):
    det, tr = round(np.linalg.det(g)), round(np.trace(g))
    e_char = 0 if det < 0 else (-1 if tr == 0 else 2)
    return {"A1": 1, "A2": det, "E": e_char, "T1": det * tr, "T2": tr}


def reduce_manifold(site, band):
    base = donor_functions(points, site, band)
    count = dict.fromkeys(["A1", "A2", "E", "T1", "T2"], 0.0)
    matrices = []
    for g in ops:
        moved = donor_functions(points @ g, site, band)
        D = np.linalg.lstsq(base, moved, rcond=None)[0]
        residual = np.linalg.norm(base @ D - moved) / np.linalg.norm(moved)
        assert residual < 1e-2, residual
        matrices.append(D)
        for name, chi in td_characters(g).items():
            count[name] += chi * np.trace(D).real / 24
    assert all(abs(v - round(v)) < 1e-2 for v in count.values()), count
    label = "+".join(k for k, v in count.items() if round(v) == 1)
    return label, matrices


labels, reps = {}, {}
for band in (4, 5):
    for name, site in sites.items():
        labels[band, name], reps[band, name] = reduce_manifold(site, band)
    print("conduction band %d: donor on C %s; donor on Si %s"
          % (band - 3, labels[band, "C"], labels[band, "Si"]))
assert labels[4, "C"] == "A1+E" and labels[4, "Si"] == "T2"
assert labels[5, "C"] == "T2" and labels[5, "Si"] == "A1+E"

# Origin-shift phase, tested for every operation that keeps the z valley
for g, D_C, D_Si in zip(ops, reps[4, "C"], reps[4, "Si"]):
    if abs(g[2, 2]) == 1:
        shift = np.exp(1j * X[2] @ (tau - g @ tau))
        assert abs(D_Si[2, 2] - shift * D_C[2, 2]) < 1e-2
named = {"C2": np.diag([-1., -1., 1.]), "C2'": C2x,
         "S4": np.array([[0., 1, 0], [-1, 0, 0], [0, 0, -1]]),
         "sigma_d": np.array([[0., 1, 0], [1, 0, 0], [0, 0, 1]])}
for name, g in named.items():
    i = next(i for i, o in enumerate(ops) if np.array_equal(o, g))
    print("z valley, %s: character about C %+.3f, about Si %+.3f"
          % (name, reps[4, "C"][i][2, 2].real, reps[4, "Si"][i][2, 2].real))
nuclear = {}
for name, site in sites.items():
    _, c, m = valleys[2]
    nuclear[name] = abs(bloch(site[None, :], X[2], m, c[:, 4])[0])**2
assert nuclear["Si"] < 1e-5 < nuclear["C"]
print("pseudo |psi|^2 / mean (C value unconverged): at C %.4f, at Si %.1e"
      % (nuclear["C"], nuclear["Si"]))

# First-order central-cell matrix: Gaussian with a tetrahedral distortion
strength_eVnm3, eta = 0.020, 0.3
strength = strength_eVnm3 / EV / NM**3
t, wt = np.polynomial.hermite.hermgauss(18)
t3 = np.array(list(itertools.product(t, repeat=3)))
w3 = np.prod(np.array(list(itertools.product(wt, repeat=3))), axis=1)
w3 /= np.pi**1.5
print("central cell: strength %.3f eV nm^3, xyz term %.1f"
      % (strength_eVnm3, eta))
relative_splittings = []
for width_nm in (0.03, 0.10):
    width = width_nm / NM
    disp = np.sqrt(2) * width * t3
    weight = -strength * w3 * (1 + eta * np.prod(disp / width, axis=1))
    W = {}
    for name, site in sites.items():
        f = donor_functions(disp, site, 4)
        W[name] = f.conj().T @ (weight[:, None] * f)
    d = np.trace(W["C"]).real / 3
    w = np.cbrt((W["C"][0, 1] * W["C"][1, 2] * W["C"][2, 0]).real)
    levels = np.linalg.eigvalsh(W["C"])
    scale = np.max(np.abs(W["C"]))
    assert np.allclose(levels, sorted([d + 2*w, d - w, d - w]),
                       rtol=0, atol=1e-3 * scale)
    levels_Si = np.linalg.eigvalsh(W["Si"])
    assert np.ptp(levels_Si) < 1e-3 * scale
    relative_splittings.append(abs(3 * w) / scale)
    peak = strength / ((2 * np.pi)**1.5 * width**3)
    print("width %.2f nm: on C d %.4f, w %.4f meV"
          % (width_nm, d * MEV, w * MEV))
    print("  shifts on C: A1 %.4f, E %.4f meV; E minus A1 %.4f meV"
          % ((d + 2*w) * MEV, (d - w) * MEV, -3 * w * MEV))
    print("  shift on Si: T2 %.4f meV, spread %.1e meV"
          % (np.mean(levels_Si) * MEV, np.ptp(levels_Si) * MEV))
    print("  peak depth %.2f eV; depth/(hbar^2/m_e width^2) %.2f"
          % (peak * EV, peak * width**2))
assert max(relative_splittings) > 0.02

# Sizes of neglected effects
kB_meV = sc.k / sc.e * 1000
print("thermal energy: %.2f meV at 10 K, %.1f meV at 300 K"
      % (10 * kB_meV, 300 * kB_meV))
strain, xi_eV, so_meV = 1e-3, 10.0, 10.0
print("strain %.0e, rough potential %.0f eV: valley shift %.1f meV"
      % (strain, xi_eV, strain * xi_eV * 1000))
cell_weight = vol * F0_sq
print("envelope weight in donor cell %.5f" % cell_weight)
print("spin-orbit, rough %.0f meV times that weight: %.4f meV"
      % (so_meV, so_meV * cell_weight))
print("band mixing: binding/(second-first X band) %.4f"
      % (binding / (e_X[5] - e_X[4])))
print("k spread: (1/a_long)/(Gamma-X distance) %.3f" % (1 / a_l / unit_k))
a_mean_cm = (a_t**2 * a_l)**(1 / 3) * NM * 1e-7
print("donor overlap: Mott estimate (0.25/a_mean)^3 = %.1e cm^-3"
      % ((0.25 / a_mean_cm)**3))
print("field scale binding/(e a_trans) = %.3f MV/cm; ionizes far below it"
      % (binding * EV / (a_t * NM * 1e-7) / 1e6))
print("finished without a failed check")
```

It prints the lines below. At width 0.10 nm the 18-point quadrature is too coarse for the printed digits: on a fine uniform grid w is about +0.085 meV, E lies about 0.25 meV below A1, and the T2 level on silicon is at −1.00 meV. The order of the levels is the same.

```
3C-SiC, rough inputs: a = 0.436 nm, eps = 10.0
cutoff 12 Ha: C2' character about C +1.0000, X gap 2.78 eV
cutoff 18 Ha: C2' character about C +1.0000, X gap 2.83 eV
(X gap above = second minus first conduction band at X)
LDA conduction energy above X (coarse k mesh): Gamma 5.34 eV, L 4.22 eV
LDA gap (coarse k mesh), Gamma valence top to X: 0.82 eV
at 0.8 of Gamma-X: 447 meV above X
at 0.9 of Gamma-X: 107 meV above X
masses from bands: m_long 0.700, m_trans 0.204 m_e
envelope radii: a_trans 2.051 nm, a_long 1.326 nm
variational binding 39.92 meV; by quadrature 39.92 meV
conduction band 1: donor on C A1+E; donor on Si T2
conduction band 2: donor on C T2; donor on Si A1+E
z valley, C2: character about C +1.000, about Si +1.000
z valley, C2': character about C +1.000, about Si -1.000
z valley, S4: character about C +1.000, about Si -1.000
z valley, sigma_d: character about C +1.000, about Si +1.000
pseudo |psi|^2 / mean (C value unconverged): at C 0.3031, at Si 1.0e-29
central cell: strength 0.020 eV nm^3, xyz term 0.3
width 0.03 nm: on C d -1.2533, w -1.1107 meV
  shifts on C: A1 -3.4746, E -0.1427 meV; E minus A1 3.3320 meV
  shift on Si: T2 -0.6383 meV, spread 1.9e-14 meV
  peak depth 47.03 eV; depth/(hbar^2/m_e width^2) 0.56
width 0.10 nm: on C d -0.9465, w 0.0496 meV
  shifts on C: A1 -0.8473, E -0.9960 meV; E minus A1 -0.1487 meV
  shift on Si: T2 -1.0293 meV, spread 9.6e-15 meV
  peak depth 1.27 eV; depth/(hbar^2/m_e width^2) 0.17
thermal energy: 0.86 meV at 10 K, 25.9 meV at 300 K
strain 1e-03, rough potential 10 eV: valley shift 10.0 meV
envelope weight in donor cell 0.00118
spin-orbit, rough 10 meV times that weight: 0.0118 meV
band mixing: binding/(second-first X band) 0.0141
k spread: (1/a_long)/(Gamma-X distance) 0.052
donor overlap: Mott estimate (0.25/a_mean)^3 = 2.8e+18 cm^-3
field scale binding/(e a_trans) = 0.195 MV/cm; ionizes far below it
finished without a failed check
```
